# Exchange in a Vanishing Quantum Well: Exact, LDA and GGA Limits: a numerical check

```python
"""Exchange energy per electron of a one-subband quantum well of width L.

Result under test (hard walls): at fixed areal density n_s the exact exchange
tends to -4 C k_F/(3 pi) when L -> 0, while LDA diverges as L^(-1/3).  GGAs follow
their large-gradient enhancement: the gradient expansion goes as L^(-5/3),
B88 as 1/(L ln(1/k_F L)), PBE as 1.804 times LDA, PW91 vanishes as L^(1/3).

Symbols: C = e^2/(4 pi eps0 eps_r), k_F = sqrt(2 pi n_s), ell = k_F L,
s = reduced density gradient, u = z/L.  Dimensionless energies are in units
of C k_F and lengths in 1/k_F; exchange scales exactly with these units.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma, j0, j1
from pyscf.dft import libxc

PI = np.pi


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


# ---------- exact exchange, hard walls ----------
def disc_rule(n):
    """Nodes x = q/(2 k_F) and weights including the Fermi-disc overlap."""
    th, w = gauss(0, PI / 2, n)
    return np.cos(th), w * np.sin(th) * (th - np.sin(th) * np.cos(th))


X_DISC, W_DISC = disc_rule(80)


def form_factor(y):
    d = 4 * PI**2 + y**2
    return (3 * y + 8 * PI**2 / y + 32 * PI**4 * np.expm1(-y) / (y**2 * d)) / d


def exact_exchange(ell):
    return -2 / PI * np.sum(W_DISC * form_factor(2 * ell * X_DISC))


# distribution of the distance t = |u-u'| of two electrons in the well
tau, w_tau = gauss(0, 1, 60)
t_sep, w_sep = tau**3, 3 * tau**2 * w_tau
v, w_v = gauss(0, 1, 60)
u_in = np.outer(1 - t_sep, v)
pair = 8 * (1 - t_sep) * (
    (np.sin(PI * u_in) * np.sin(PI * (u_in + t_sep[:, None])))**2 @ w_v)
w_pair = w_sep * pair


def exact_exchange_real_space(ell):
    edges = np.r_[0, np.geomspace(1e-3, 1, 15), np.arange(2, 301)]
    g, wg = gauss(0, 1, 10)
    h = np.diff(edges)
    r = (edges[:-1, None] + h[:, None] * g).ravel()
    wr = (h[:, None] * wg).ravel()
    coulomb = (1 / np.sqrt(r[:, None]**2 + (ell * t_sep)**2)) @ w_pair
    return -np.sum(wr * j1(r)**2 / r * coulomb)


E2D = -4 / (3 * PI)
W_MEAN = 1 / 3 - 5 / (4 * PI**2)
assert abs(w_pair.sum() - 1) < 1e-9
assert abs(w_pair @ t_sep - W_MEAN) < 1e-9
for y in (0.1, 1.0, 5.0):
    assert abs(w_pair @ np.exp(-y * t_sep) - form_factor(y)) < 1e-9
for ell in (0.01, 0.3, 1.4):
    # the radial integral is cut at 300/k_F, which costs about 2e-6
    assert abs(exact_exchange_real_space(ell) - exact_exchange(ell)) < 1e-5
for ell in (0.01, 0.1, 1.0, 3.0, 5.0):
    assert 0 < exact_exchange(ell) - E2D < ell * W_MEAN / 4
slope_exact = (exact_exchange(1e-3) - E2D) / 1e-3
assert abs(slope_exact / (W_MEAN / 4) - 1) < 1e-3

# ---------- density functionals, hard walls ----------
# nodes crowd at the wall (density zero) and at the centre (gradient zero)
t, wt = gauss(0, 1, 400)
near, w_near = 0.25 * t**6, 1.5 * t**5 * wt
SIN = np.r_[np.sin(PI * near), np.cos(PI * near)]
COS = np.r_[np.cos(PI * near), np.sin(PI * near)]
W_U = 2 * np.r_[w_near, w_near]
A_LDA = 0.75 * (3 / PI)**(1 / 3)


def libxc_energy(name, ell):
    keep = SIN > 1e-8          # omitted strip holds a negligible energy
    sn, cs, w = SIN[keep], COS[keep], W_U[keep]
    n, dn = sn**2 / (PI * ell), 2 * sn * cs / ell**2
    zero = np.zeros_like(n)
    rho = n if name.startswith("LDA") else np.array([n, zero, zero, dn])
    exc = libxc.eval_xc(name + ",", rho, spin=0, deriv=1)[0]
    return np.sum(w * 2 * sn**2 * np.ravel(exc))


def enhanced_energy(enhancement, ell):
    n, dn = SIN**2 / (PI * ell), 2 * SIN * COS / ell**2
    s = dn / (2 * (3 * PI**2)**(1 / 3) * n**(4 / 3))
    return -np.sum(W_U * 2 * SIN**2 * A_LDA * n**(1 / 3) * enhancement(s))


def f_pbe(s):
    return 1 + 0.804 - 0.804 / (1 + 0.2195149727645171 * s**2 / 0.804)


def f_b88(s):
    x = 2 * (6 * PI**2)**(1 / 3) * s
    cx = 1.5 * (3 / (4 * PI))**(1 / 3)
    return 1 + 0.0042 * x**2 / (cx * (1 + 6 * 0.0042 * x * np.arcsinh(x)))


def f_pw91(s):
    common = 1 + 0.19645 * s * np.arcsinh(7.7956 * s)
    top = common + (0.2743 - 0.1508 * np.exp(-100 * s**2)) * s**2
    return top / (common + 0.004 * s**4)


def f_gea(s):
    return 1 + 10 / 81 * s**2


def exponent(energy, ell):
    return np.log(energy(ell) / energy(ell / 10)) / np.log(10)


def lda(ell):
    return libxc_energy("LDA_X", ell)


def pbe(ell):
    return libxc_energy("GGA_X_PBE", ell)


def b88(ell):
    return libxc_energy("GGA_X_B88", ell)


def pw91(ell):
    return libxc_energy("GGA_X_PW91", ell)


def gea(ell):
    return enhanced_energy(f_gea, ell)


for ell in (0.05, 1.0):
    for energy, factor in ((pbe, f_pbe), (b88, f_b88), (pw91, f_pw91)):
        assert abs(energy(ell) / enhanced_energy(factor, ell) - 1) < 1e-4

a_well = A_LDA * 2**(4 / 3) * gamma(11 / 6) / (np.sqrt(PI) * gamma(7 / 3))
for ell in (1e-6, 0.1, 2.0):
    assert abs(lda(ell) / (-a_well * (2 * PI * ell)**(-1 / 3)) - 1) < 1e-6
ell_star = (3 * PI * a_well / 4)**3 / (2 * PI)
ell_cross = brentq(lambda q: lda(q) - E2D, 0.1, 5)
assert abs(ell_cross / ell_star - 1) < 1e-5
ell_double = brentq(lambda q: lda(q) - 2 * exact_exchange(q), 0.01, 1)

p_lda, p_gea = exponent(lda, 1e-4), exponent(gea, 1e-4)
p_pbe, p_pw91 = exponent(pbe, 1e-8), exponent(pw91, 1e-7)
p_finite = exponent(
    lambda q: enhanced_energy(lambda s: (1 + s**2)**-0.25, q), 1e-8)
pbe_ratio = pbe(1e-9) / lda(1e-9)
assert abs(p_lda + 1 / 3) < 1e-5 and abs(p_gea + 5 / 3) < 1e-3
assert abs(p_pbe + 1 / 3) < 1e-3 and abs(pbe_ratio - 1.804) < 1e-3
assert abs(p_pw91 - 1 / 3) < 0.01 and abs(p_finite) < 0.005
# B88: 1/(ell |e|) must grow as ln(1/ell) with unit slope; the corrections
# fall only as the inverse square of the logarithm
b88_slope = (1 / (1e-12 * abs(b88(1e-12)))
             - 1 / (1e-9 * abs(b88(1e-9)))) / np.log(1e3)
assert abs(b88_slope - 1) < 0.02

# ---------- example: rough GaAs/AlGaAs-like parameters ----------
density_cm2, eps_well, eps_barrier = 3e11, 13.0, 12.0
mass_ratio, barrier_eV, width_nm = 0.067, 0.25, 10.0
ns = density_cm2 * 1e-14                                  # nm^-2
coul = sc.e / (4 * PI * sc.epsilon_0 * eps_well) * 1e9    # eV nm
kin = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e18  # eV nm^2
kf = np.sqrt(2 * PI * ns)
unit_meV = 1e3 * coul * kf
fermi_meV = 1e3 * kin * kf**2
e1_meV = 1e3 * kin * (PI / width_nm)**2
assert 20 * kf < np.sqrt(3) * PI      # one subband at the widest well used


# ---------- finite barrier ----------
def barrier_state(width, barrier):
    k0 = np.sqrt(barrier / kin)

    def match(k):
        return (k * np.sin(k * width / 2)
                - np.sqrt(max(k0**2 - k**2, 0)) * np.cos(k * width / 2))
    k = brentq(match, 0, min(k0, PI / width), xtol=1e-14)
    kappa = np.sqrt(k0**2 - k**2)
    z = np.linspace(-1, 1, 701) * (width / 2 + 9 / kappa)
    outside = np.maximum(np.abs(z) - width / 2, 0)
    phi = np.cos(k * np.minimum(np.abs(z), width / 2)) * np.exp(-kappa * outside)
    prob = phi**2 / np.sum(phi**2)
    c, sn = np.cos(k * width / 2), np.sin(k * width)
    out = c**2 / kappa
    leak = out / (out + width / 2 + sn / (2 * k))
    return kin * k**2, z, prob, leak


def mean_separation(width, barrier=barrier_eV):
    _, z, p, _ = barrier_state(width, barrier)
    return p @ np.abs(z[:, None] - z) @ p


def barrier_exchange(width, barrier=barrier_eV):
    """Exact and LDA exchange in meV for the finite-barrier orbital."""
    _, z, p, _ = barrier_state(width, barrier)
    dist = np.abs(z[:, None] - z)
    x, w = disc_rule(24)
    form = np.array([p @ np.exp(-2 * kf * q * dist) @ p for q in x])
    h = z[1] - z[0]
    e_lda = -A_LDA * 1e3 * coul * ns**(1 / 3) * np.sum((p / h)**(4 / 3)) * h
    return -2 / PI * unit_meV * np.sum(w * form), e_lda


assert abs(mean_separation(10, 1e5) / 10 - W_MEAN) < 1e-3
hard = barrier_exchange(10, 1e5)
assert abs(hard[0] / (unit_meV * exact_exchange(10 * kf)) - 1) < 2e-3
assert abs(hard[1] / (unit_meV * lda(10 * kf)) - 1) < 2e-3
step = 0.02
z_fd = np.arange(-1500, 1501) * step
v_fd = barrier_eV * np.heaviside(np.round(np.abs(z_fd) - 2.5, 9), 0.5)
level_fd = eigh_tridiagonal(2 * kin / step**2 + v_fd,
                            np.full(z_fd.size - 1, -kin / step**2),
                            select="i", select_range=(0, 0))[0][0]
assert abs(level_fd - barrier_state(5.0, barrier_eV)[0]) < 2e-4
thinnest = minimize_scalar(mean_separation, bounds=(0.8, 9), method="bounded")
barrier_rows = [(L, mean_separation(L), *barrier_exchange(L),
                 100 * barrier_state(L, barrier_eV)[3])
                for L in (10.0, 5.0, thinnest.x, 1.0, 0.3, 0.1)]
assert mean_separation(0.3) > mean_separation(1.0) > thinnest.fun
for column in (2, 3):                  # both energies fall towards zero
    size = [abs(row[column]) for row in barrier_rows]
    assert size[2] > size[3] > size[4] > size[5]

# ---------- Hartree distortion, symmetric doping ----------
u, wu = gauss(0, 1, 300)
hartree = -2 * PI * 1e3 * coul * ns * width_nm * (
    np.abs(u[:, None] - u) @ (wu * 2 * np.sin(PI * u)**2))
coupling = np.sum(wu * 2 * np.sin(PI * u) * np.sin(3 * PI * u) * hartree)
mixing = abs(coupling) / (8 * e1_meV)


# ---------- thermal smearing in the two-dimensional limit ----------
def thermal_exchange(temp):
    """temp = k_B T / E_F; result in units of C k_F."""
    mu = 1 + temp * np.log1p(-np.exp(-1 / temp))
    k, wk = gauss(0, np.sqrt(1 + 30 * temp), 800)
    r, wr = gauss(0, 100, 1200)
    rho1 = (wk * k * expit((mu - k**2) / temp)) @ j0(np.outer(k, r)) / PI
    return -PI**2 * np.sum(wr * rho1**2)


assert abs(thermal_exchange(0.01) / E2D - 1) < 2e-3
kelvin_meV = 1e3 * sc.k / sc.e


# ---------- correlation in the random-phase approximation ----------
def response(q, nu):
    """-chi0/(density of states) at imaginary frequency, omega ~ q nu."""
    return 1 - 2 / q * np.sqrt((q / 2 + 1j * nu)**2 - 1).real


kk, wkk = gauss(0, 1, 60)
ang, w_ang = gauss(0, 2 * PI, 120)
for q, nu in ((0.7, 0.5), (2.5, 0.8)):
    gap = q**2 / 2 + q * np.outer(kk, np.cos(ang))
    direct = (wkk * kk) @ (gap / (gap**2 + (q * nu)**2)) @ w_ang / PI
    assert abs(direct - response(q, nu)) < 1e-6
bohr_eff = 2 * kin / coul
kf_a = kf * bohr_eff
a, wa = gauss(0, 1, 200)
grid, w_grid = a / (1 - a), wa / (1 - a)**2
Q, NU = grid[:, None], grid[None, :]
screen = 2 / (kf_a * Q) * response(Q, NU)
ec_rpa = kf_a**2 / (2 * PI) * (
    (w_grid * grid**2) @ (np.log1p(screen) - screen) @ w_grid)
ec_rpa_meV = ec_rpa * 1e3 * coul / bohr_eff

# ---------- output ----------
print(f"areal density {density_cm2:.1e} cm^-2, eps_r {eps_well}, "
      f"mass {mass_ratio} m_e, barrier {barrier_eV} eV")
print(f"C = {1e3*coul:.2f} meV nm, k_F = {kf:.4f} nm^-1, "
      f"C k_F = {unit_meV:.3f} meV")
print(f"effective Bohr radius {bohr_eff:.2f} nm, r_s = {np.sqrt(2)/kf_a:.3f}")
print(f"2D exchange limit {unit_meV*E2D:.3f} meV = "
      f"{unit_meV*E2D*sc.e*1e-3:.3e} J per electron")
print(f"mean separation w = {W_MEAN:.5f} L; first correction "
      f"{unit_meV*kf*W_MEAN/4:.4f} meV per nm")
print(f"LDA prefactor a = {a_well:.5f}; k_F L* = {ell_star:.4f}; "
      f"L* = {ell_star/kf:.2f} nm")
print(f"LDA twice exact: estimate L*/8 = {ell_star/kf/8:.3f} nm, "
      f"computed {ell_double/kf:.3f} nm")
print("hard walls, exchange per electron in meV:")
print("L/nm     exact    LDA      PBE      B88      PW91     GEA")
for L in (20, 10, 5, 2, 1, 0.1, 0.01, 0.001):
    vals = [unit_meV * f(kf * L)
            for f in (exact_exchange, lda, pbe, b88, pw91, gea)]
    print(f"{L:<7g}" + " ".join(f"{e:9.4g}" for e in vals))
print(f"limiting powers of L: LDA {p_lda:.4f}, PBE {p_pbe:.4f}, "
      f"GEA {p_gea:.4f}, PW91 {p_pw91:.4f}")
print(f"power for F ~ s^(-1/2): {p_finite:.4f}")
print(f"PBE/LDA limit {pbe_ratio:.4f}; B88 logarithm slope {b88_slope:.4f}")
print("finite barrier: L/nm, mean separation/nm, exact/meV, LDA/meV, "
      "% in barrier")
for row in barrier_rows:
    print("  " + " ".join(f"{item:8.3f}" for item in row))
print(f"thinnest orbital at L = {thinnest.x:.2f} nm")
print(f"Fermi energy {fermi_meV:.2f} meV; at 10 nm hard-wall level "
      f"{e1_meV:.1f} meV, subband gap {3*e1_meV:.1f} meV")
print(f"Hartree admixture amplitude of third subband at 10 nm, hard walls: "
      f"{100*mixing:.3f} %")
for T in (4.2, 77.0, 300.0):
    ratio = thermal_exchange(kelvin_meV * T / fermi_meV) / E2D
    print(f"T = {T} K: k_B T = {kelvin_meV*T:.3f} meV, "
          f"2D exchange / zero-T value = {ratio:.4f}")
print(f"barrier permittivity {eps_barrier}: thin-well exchange changes by "
      f"{100*(eps_well/eps_barrier-1):.1f} %")
print(f"RPA correlation, 2D limit: {ec_rpa_meV:.2f} meV per electron")
print("tests ok")
```

Output:

```
areal density 3.0e+11 cm^-2, eps_r 13.0, mass 0.067 m_e, barrier 0.25 eV
C = 110.77 meV nm, k_F = 0.1373 nm^-1, C k_F = 15.208 meV
effective Bohr radius 10.27 nm, r_s = 1.003
2D exchange limit -6.454 meV = -1.034e-21 J per electron
mean separation w = 0.20668 L; first correction 0.1079 meV per nm
LDA prefactor a = 0.82953; k_F L* = 1.1884; L* = 8.66 nm
LDA twice exact: estimate L*/8 = 1.082 nm, computed 1.145 nm
hard walls, exchange per electron in meV:
L/nm     exact    LDA      PBE      B88      PW91     GEA
20        -4.903    -4.882    -5.236    -5.323     -5.23    -6.235
10        -5.552    -6.151    -6.923    -7.175    -6.881    -10.45
5         -5.963     -7.75    -9.306    -10.03    -9.134    -21.39
2         -6.247    -10.52    -13.97    -16.67    -13.14    -73.32
1         -6.348    -13.25    -18.98    -25.79    -16.63    -212.6
0.1       -6.444    -28.55    -48.17    -142.5    -21.58     -9283
0.01      -6.453    -61.51    -109.3     -1012    -13.78 -4.296e+05
0.001     -6.454    -132.5    -238.3     -8098    -6.854 -1.994e+07
limiting powers of L: LDA -0.3333, PBE -0.3333, GEA -1.6667, PW91 0.3333
power for F ~ s^(-1/2): -0.0003
PBE/LDA limit 1.8040; B88 logarithm slope 1.0038
finite barrier: L/nm, mean separation/nm, exact/meV, LDA/meV, % in barrier
    10.000    2.792   -5.304   -5.561    3.205
     5.000    1.970   -5.594   -6.265   14.130
     3.647    1.883   -5.629   -6.386   24.540
     1.000    3.665   -5.075   -5.208   81.966
     0.300   11.447   -3.673   -3.567   98.060
     0.100   34.137   -2.219   -2.478   99.781
thinnest orbital at L = 3.65 nm
Fermi energy 10.72 meV; at 10 nm hard-wall level 56.1 meV, subband gap 168.4 meV
Hartree admixture amplitude of third subband at 10 nm, hard walls: 0.294 %
T = 4.2 K: k_B T = 0.362 meV, 2D exchange / zero-T value = 0.9970
T = 77.0 K: k_B T = 6.635 meV, 2D exchange / zero-T value = 0.7485
T = 300.0 K: k_B T = 25.852 meV, 2D exchange / zero-T value = 0.4466
barrier permittivity 12.0: thin-well exchange changes by 8.3 %
RPA correlation, 2D limit: -2.14 meV per electron
tests ok
```
